INTERLAYER FORCES IN GRAPHITE AND BILAYER GRAPHENE: SOLUTION KEY (20 marks)

PROBLEM

The following values for bulk graphite were made up for this exercise and rounded as data are. The ± terms are independent standard uncertainties.

In-plane lattice constant: a = 2.46 ± 0.01 Å
Layer spacing at zero stress: d = 3.36 ± 0.02 Å
Cleavage energy per area of the cut plane: W = 0.37 ± 0.02 J/m²
Elastic constant along the layer normal: c₃₃ = 38.5 ± 1.5 GPa

Model: the layers are flat, rigid sheets with a continuous areal density s of atoms. Atoms in different sheets interact through the pair energy V(r) = C₁₂/r¹² − C₆/r⁶, and pair energies add. Thermal motion is left out. The remaining layers keep their spacing d when the crystal is cleaved or a layer is removed.

(a) Derive the exfoliation energy X (top layer removed from a thick crystal, per area) and the cleavage energy W (thick crystal split into two thick halves). [6]
(b) Infer C₆ and C₁₂ from a, d and W. [4]
(c) Find their uncertainties and their correlation. [4]
(d) Predict the spacing and binding energy of the bilayer, with uncertainties. [3]
(e) Test the model against c₃₃, which was not used in (b). [3]

SOLUTION

(a) Exfoliation and cleavage

Take one atom at height z above a sheet. A ring of radius ρ in the sheet holds 2πρ s dρ atoms at distance r = √(ρ² + z²). The integrals needed are

∫₀^∞ 2πρ dρ/(ρ² + z²)³ = π/(2z⁴)
∫₀^∞ 2πρ dρ/(ρ² + z²)⁶ = π/(5z¹⁰)

Multiplying by s for the ring and by s for the atoms of the second sheet gives the energy per area of two sheets:

U(z) = A/z¹⁰ − B/z⁴, with A = πs²C₁₂/5 and B = πs²C₆/2.

Write ζ(p) = Σ n⁻ᵖ, summed over n = 1, 2, 3, …

Exfoliation: the top sheet has one partner at each distance nd, so

X = ζ(4)B/d⁴ − ζ(10)A/d¹⁰.

This is also the binding energy per layer of the bulk. There each sheet has two partners at each distance nd, and each pair is shared by two sheets.

Cleavage: number the sheets above the cut i = 0, 1, 2, … and those below it j = 0, 1, 2, … A pair has separation (i + j + 1)d, and n pairs have separation nd. The extra factor n lowers each index of ζ by one:

W = ζ(3)B/d⁴ − ζ(9)A/d¹⁰.

At zero stress the bulk energy per layer, −X, is stationary with respect to d:

10ζ(10)A/d¹⁰ = 4ζ(4)B/d⁴, hence A/d¹⁰ = [2ζ(4)/(5ζ(10))] B/d⁴.

Inserting this gives

X = (3/5) ζ(4) B/d⁴
W = κB/d⁴, with κ = ζ(3) − (2/5) ζ(4)ζ(9)/ζ(10) = 0.7687.

The ratio of the total energies is W/X = 5κ/(3ζ(4)) = 1.184. For the attractive parts alone it is ζ(3)/ζ(4) = 1.111. The two differ because the repulsive parts have the smaller ratio ζ(9)/ζ(10) = 1.0010.

The data give X = 0.313 ± 0.017 J/m².

Marking note: dividing W by the attractive ratio makes X too large by 6.6 %, which exceeds the relative uncertainty of W, 5.4 %. Deduct 1 mark.

(b) The pair parameters

The honeycomb cell has area (√3/2)a² and holds two atoms, so

s = 4/(√3 a²) = 0.382 Å⁻².

From W = κB/d⁴ and B = πs²C₆/2,

C₆ = 2Wd⁴/(πκs²) = 3Wd⁴a⁴/(8πκ).

The equilibrium condition, with A and B written out, gives

C₁₂ = [ζ(4)/ζ(10)] d⁶ C₆.

Numerically,

C₆ = 16.7 eV Å⁶
C₁₂ = 2.60 × 10⁴ eV Å¹².

(c) Uncertainties and correlation

Let w, x and y be the relative standard uncertainties of W, d and a. To first order in the errors, the logarithms of the results in (b) give

δC₆/C₆ = δW/W + 4 δd/d + 4 δa/a
δC₁₂/C₁₂ = δW/W + 10 δd/d + 4 δa/a.

The three data errors are independent, so their cross terms average to zero. The relative variances and the relative covariance are

v₆ = w² + 16x² + 16y²
v₁₂ = w² + 100x² + 16y²
v₆,₁₂ = w² + 40x² + 16y².

With w = 5.4 %, x = 0.60 % and y = 0.41 %:

C₆ = 16.7 ± 1.0 eV Å⁶, or ± 6.1 %
C₁₂ is uncertain by ± 8.2 %
Correlation coefficient: v₆,₁₂/√(v₆v₁₂) = 0.92.

The cleavage energy contributes most to v₆. The spacing contributes most to v₁₂, although its relative uncertainty is smaller, because it enters C₁₂ to the tenth power.

(d) The bilayer

Two sheets alone have the energy U(z). Setting U′(d₂) = 0 gives

d₂⁶ = (5/2)(A/B) = C₁₂/C₆, hence d₂ = [ζ(4)/ζ(10)]^(1/6) d.

The binding energy per area is

E₂ = −U(d₂) = (3/5) B/d₂⁴ = [3/(5κ)] [ζ(10)/ζ(4)]^(2/3) W.

Thus d₂ inherits the relative uncertainty of d alone, and E₂ that of W alone:

d₂ = 3.40 ± 0.02 Å
E₂ = 0.274 ± 0.015 J/m².

The bilayer spacing exceeds the bulk spacing by 1.3 %. The bilayer binding energy is 0.877 times the exfoliation energy of the bulk. Attraction from the more distant sheets accounts for both differences: it compresses the bulk and adds to the work of removing a layer.

Marking note: a candidate who starts from C₆ and C₁₂ must keep their covariance. The relative variance of d₂ is then

(v₆ + v₁₂ − 2v₆,₁₂)/36 = x²,

as above. Dropping the covariance gives 1.7 % instead of 0.60 %. Deduct 1 mark.

(e) Test against c₃₃

Strain the crystal along the normal with the in-plane lengths fixed. The energy per undeformed volume is −X/d, with d in the denominator held at its equilibrium value. Its second derivative with respect to the strain is

c₃₃ = −d X″(d) = d [110ζ(10)A/d¹² − 20ζ(4)B/d⁶].

By the equilibrium condition the first term in the bracket equals 44ζ(4)B/d⁶. Therefore

c₃₃ = 24ζ(4)B/d⁵ = 40X/d.

Since X is proportional to W, the relative variance of this prediction is w² + x². The result is

c₃₃ (model) = 37.2 ± 2.0 GPa.

The datum differs from it by 1.3 GPa. The standard uncertainty of the difference is 2.5 GPa, found by adding the variances of datum and prediction. The difference is smaller than this uncertainty, so the test gives no ground for rejecting the model.